\section*{Trap generation per injected charge from the non-saturating shift}

\subsection*{1. Premises and conventions}

Planar insulator: thickness $d$, permittivity $\varepsilon$, cathode at $x=0$, anode at $x=d$. Elementary charge $q>0$. The field $F(x)$ counts positive when it drives electrons towards the anode. The current density $J>0$ is a magnitude. A current source holds $J$ constant from $t=0$. The injected fluence (electrons per area) is
\begin{equation}
\Phi \equiv N_{\mathrm{inj}} = \frac{Jt}{q}. \label{fluence}
\end{equation}

Premises:
\begin{itemize}
\item P1. The injected current density is a strictly increasing function $J_{\mathrm{inj}}(F_c)$ of the cathode field $F_c=F(0)$ alone. At $t=0$, $J_{\mathrm{inj}}(F_c)=J$.
\item P2. The charge inside the insulator consists of trapped electrons. Empty traps are neutral, mobile charge is neglected, and all traps are empty at $t=0$.
\item P3. Every trap sees the electron flux $J/q$. Section 5 gives the condition for this.
\item P4. Capture is first order, with one constant cross section $\sigma$ for all traps.
\item P5. $N_0$ traps per area exist at the start, with depth profile $p_0(x)$. Each injected electron creates on average $g$ further traps, with profile $p_g(x)$. The yield $g>0$ is constant and dimensionless. New traps are born empty and persist.
\item P6. The anode is a metal. Any band bending in the cathode depends on $F_c$ alone.
\end{itemize}

The profiles are normalised, $\int_0^d p_0\,dx=\int_0^d p_g\,dx=1$. The trap density per volume is then
\begin{equation}
M(x,\Phi)=N_0\,p_0(x)+g\Phi\,p_g(x), \label{M}
\end{equation}
and its integral over the film is the areal density
\begin{equation}
N(\Phi)=N_0+g\Phi .
\end{equation}

\subsection*{2. Filling of a growing trap population}

Let $\nu(x,\Phi)$ be the density of filled traps per volume. In the time $dt$ an empty trap captures with probability $\sigma (J/q)\,dt=\sigma\,d\Phi$. Hence
\begin{equation}
\frac{\partial \nu}{\partial \Phi}=\sigma\,(M-\nu),\qquad \nu(x,0)=0. \label{local}
\end{equation}
The equation is linear, and its source is a sum of two fixed profiles. Try
\begin{equation}
\nu=p_0(x)\,A(\Phi)+p_g(x)\,B(\Phi). \label{split}
\end{equation}
This solves \eqref{local} if
\begin{equation}
A'=\sigma(N_0-A),\qquad B'=\sigma(g\Phi-B),\qquad A(0)=B(0)=0 .
\end{equation}
Multiply both equations by $e^{\sigma\Phi}$. The left sides combine into total derivatives:
\begin{equation}
\left(Ae^{\sigma\Phi}\right)'=\sigma N_0e^{\sigma\Phi},\qquad
\left(Be^{\sigma\Phi}\right)'=\sigma g\,\Phi\, e^{\sigma\Phi}.
\end{equation}
The integrals from 0 to $\Phi$ are, the second by parts,
\begin{equation}
\int_0^{\Phi}\! e^{\sigma y}dy=\frac{e^{\sigma\Phi}-1}{\sigma},\qquad
\int_0^{\Phi}\! y\,e^{\sigma y}dy=\frac{\Phi e^{\sigma\Phi}}{\sigma}-\frac{e^{\sigma\Phi}-1}{\sigma^2}.
\end{equation}
Write $s=\sigma\Phi$ and multiply by $e^{-s}$:
\begin{equation}
A=N_0\left(1-e^{-s}\right),\qquad B=\frac{g}{\sigma}\left(s-1+e^{-s}\right).
\end{equation}
Integrating \eqref{split} over the film gives the trapped areal density
\begin{equation}
\boxed{\,n=N_0\left(1-e^{-s}\right)+\frac{g}{\sigma}\left(s-1+e^{-s}\right),\qquad s=\sigma N_{\mathrm{inj}}\,} \label{n}
\end{equation}

Checks:
\begin{itemize}
\item Early, to second order: $n=N_0s+\tfrac12\left(g/\sigma-N_0\right)s^2$. Generation enters at second order, because a trap must be created before it can be filled.
\item Without generation ($g=0$), $n\to N_0$: the filling saturates.
\item With generation, the slope is
\begin{equation}
\frac{dn}{d\Phi}=\sigma N_0e^{-s}+g\left(1-e^{-s}\right)\;\to\; g . \label{rate}
\end{equation}
Late in the stress, each injected electron adds $g$ filled traps.
\item The number of empty traps tends to a constant:
\begin{equation}
N-n=N_0e^{-s}+\frac{g}{\sigma}\left(1-e^{-s}\right)\;\to\;\frac{g}{\sigma}.
\end{equation}
Filling lags behind generation by this amount.
\end{itemize}

\subsection*{3. Voltage shift at constant current}

\textbf{The cathode field stays fixed.} The total current density at the cathode is injection plus displacement:
\begin{equation}
J=J_{\mathrm{inj}}(F_c)+\varepsilon\,\frac{dF_c}{dt}.
\end{equation}
At $t=0$ the first term equals $J$, so $dF_c/dt=0$. If $F_c$ were to rise, P1 would give $J_{\mathrm{inj}}>J$ and $dF_c/dt<0$; if it were to fall, $dF_c/dt>0$. Hence $F_c$ keeps its initial value.

\textbf{Field inside.} Trapped electrons carry the charge density $-q\nu$. With the sign convention for $F$, Gauss's law reads $dF/dx=q\nu/\varepsilon$, so
\begin{equation}
F(x)=F_c+\frac{q}{\varepsilon}\int_0^x\nu(x')\,dx'.
\end{equation}

\textbf{Voltage.} Integrate $F$ over the film and exchange the order of integration. A charge at $x'$ raises the field at all $x>x'$, that is, over the length $d-x'$:
\begin{equation}
V=F_cd+\frac{q}{\varepsilon}\int_0^d(d-x')\,\nu(x')\,dx'.
\end{equation}
The first term is constant. By P6 the voltage drops in the electrodes are constant too. The shift of the applied voltage is therefore the second term. Define the centroid distances from the anode,
\begin{equation}
x_0=\int_0^d(d-x)\,p_0\,dx,\qquad x_a=\int_0^d(d-x)\,p_g\,dx .
\end{equation}
With \eqref{split},
\begin{equation}
\Delta V=\frac{q}{\varepsilon}\left[x_0N_0\left(1-e^{-s}\right)+x_a\,\frac{g}{\sigma}\left(s-1+e^{-s}\right)\right]. \label{V}
\end{equation}
For equal centroids this is $\Delta V=qx_an/\varepsilon$.

\textbf{Late slope.} Differentiate \eqref{V} with respect to $\Phi$, let $s\to\infty$, and use $d\Phi/dt=J/q$:
\begin{equation}
\boxed{\,\frac{dV}{dt}\;\to\;\frac{q x_a}{\varepsilon}\,g\,\frac{J}{q}=\frac{g\,J\,x_a}{\varepsilon}\,} \label{slope}
\end{equation}
The elementary charge cancels. The length in \eqref{slope} belongs to the generated traps; $x_0$ drops out together with $N_0$.

Check at the anode: the conduction current there is $J-q\,dn/dt$. The anode field grows at the rate $(q/\varepsilon)\,dn/dt$, which supplies the displacement current $q\,dn/dt$. The sum is $J$, as at the cathode.

\subsection*{4. Detrapping}

Added premise P7: each filled trap emits at a constant rate $e_n$, the same for all traps, and the emitted electrons travel on to the anode. Per unit fluence, emission acts with the area
\begin{equation}
\beta=\frac{q\,e_n}{J}.
\end{equation}
The filling equation becomes
\begin{equation}
\frac{\partial\nu}{\partial\Phi}=\sigma(M-\nu)-\beta\nu=\sigma M-k\nu,\qquad k=\sigma+\beta .
\end{equation}
For a fixed trap population the steady state is $\nu=fM$, with the occupancy
\begin{equation}
f=\frac{\sigma}{\sigma+\beta}=\frac{\sigma J}{\sigma J+q\,e_n}.
\end{equation}
The integrating factor is now $e^{k\Phi}$, while the source keeps the factor $\sigma=fk$. The steps of Section 2 give, with $u=k\Phi$,
\begin{equation}
n=fN_0\left(1-e^{-u}\right)+\frac{fg}{k}\left(u-1+e^{-u}\right). \label{nf}
\end{equation}
The electrostatics is unchanged, so
\begin{equation}
\Delta V=\frac{q}{\varepsilon}\left[x_0fN_0\left(1-e^{-u}\right)+x_a\frac{fg}{k}\left(u-1+e^{-u}\right)\right], \label{Vf}
\end{equation}
\begin{equation}
\boxed{\,\frac{dV}{dt}\;\to\;\frac{f\,g\,J\,x_a}{\varepsilon}\,} \label{slopef}
\end{equation}
Emission lowers the late slope by the factor $f$, because a fraction $1-f$ of the added traps stays empty. For $\beta=0$, $f=1$ and \eqref{slope} returns.

\textbf{Traps born filled.} Let a fraction $b$ of the new traps be filled at birth by injected electrons. This adds $bg$ to $dn/d\Phi$, and the solution becomes
\begin{equation}
n=fg\Phi+\left[fN_0+(b-f)\frac{g}{k}\right]\left(1-e^{-u}\right).
\end{equation}
The late slope is still $fg$. The state at birth changes the intercept of the late line but not its slope.

\subsection*{5. Condition for a uniform flux}

P3 neglects the electrons lost on the way. By continuity, the flux at depth $x$ is
\begin{equation}
\frac{J}{q}\left[1-\int_0^x\frac{\partial\nu}{\partial\Phi}\,dx'\right].
\end{equation}
From the solution with detrapping,
\begin{equation}
\frac{\partial\nu}{\partial\Phi}=p_0\,\sigma N_0e^{-u}+p_g\,fg\left(1-e^{-u}\right)\ge 0 .
\end{equation}
The missing fraction is largest at the anode. There it is a weighted mean of $\sigma N_0$ and $fg$, so it never exceeds the larger of the two. P3 is self-consistent if $\sigma N_0\ll1$ and $fg\ll1$.

\subsection*{6. Reading $g$ and $N_0$ from two late points}

Collect the terms of \eqref{Vf} that saturate:
\begin{equation}
\Delta V=\frac{q}{\varepsilon}\left[x_afg\,\Phi+K\left(1-e^{-u}\right)\right],\qquad
K=f\left(x_0N_0-\frac{x_ag}{k}\right). \label{line}
\end{equation}
Late in the stress this is a straight line. Let $S$ be the slope between readings at $t_1$ and $t_2$, and $V_0$ the intercept of that line at $t=0$. Dropping the exponential gives
\begin{equation}
g=\frac{\varepsilon S}{fJx_a},\qquad
N_0=\frac{\varepsilon V_0}{q f x_0}+\frac{x_a}{x_0}\,\frac{g}{k}. \label{read}
\end{equation}
The second term of $N_0$ corrects for the lag of filling behind generation.

The error of the slope follows from \eqref{line}. With $r=kx_0N_0/(x_ag)$ and $u_i=k\Phi(t_i)$,
\begin{equation}
S=\frac{fgJx_a}{\varepsilon}\left[1+(r-1)\,\frac{e^{-u_1}-e^{-u_2}}{u_2-u_1}\right]. \label{bias}
\end{equation}
For $r>1$ the two-point slope lies above the late slope, for $r<1$ below it.

\textbf{What one trace leaves open.}
\begin{itemize}
\item Equation \eqref{Vf} contains $f$, $g$ and $N_0$ through $k$, $x_0fN_0$ and $x_afg$. One trace fixes at most these three combinations. To isolate $g$, one needs $x_a$ and $f$ from elsewhere, for example $f=\sigma/k$ with a separately known $\sigma$.
\item Suppose further fixed traps exist, of density $N_1$ and small cross section $\sigma_1$, without emission. They add $N_1\left(1-e^{-\sigma_1\Phi}\right)$ to $n$, with slope $\sigma_1N_1e^{-\sigma_1\Phi}$. While $\sigma_1\Phi\ll1$, this adds to $n$ the same slope as generation with $fg=\sigma_1N_1$ does late in the stress. Between $\Phi_1$ and $\Phi_2$ the slope falls by the factor $e^{-\sigma_1(\Phi_2-\Phi_1)}$, whereas generation keeps it constant. P4 and P5 exclude such traps; a short straight segment does not.
\end{itemize}

\subsection*{7. Illustration: two model films, dry and nitrided SiO$_2$}

The labels name the setting. The readings are made up, so the results describe the models.

Common to both films:
\begin{itemize}
\item thickness 10 nm, current density 1 mA/cm$^2$;
\item assumed relative permittivity 4;
\item assumed cross section 2 × 10⁻¹⁸ cm$^2$;
\item assumed uniform profiles, hence $x_0=x_a=d/2=$ 5.00 nm.
\end{itemize}
The dry model is assumed to have no emission, so $f=1$. The nitrided model has an assumed emission rate of 0.01 s$^{-1}$, so $\beta=$ 1.60 × 10⁻¹⁸ cm$^2$ and $f=$ 0.555.

Readings of $\Delta V$ at 1000 s and 2000 s:
\begin{itemize}
\item dry: 0.90 V and 1.40 V;
\item nitrided: 1.00 V and 1.10 V.
\end{itemize}

The fluence at the first reading is 6.24 × 10¹⁸ cm$^{-2}$. Equations \eqref{read} and \eqref{bias} give:

\begin{tabular}{lll}
 & dry model & nitrided model\\
\hline
slope $S$ (mV/s) & 0.500 & 0.100\\
intercept $V_0$ (V) & 0.400 & 0.900\\
yield $g$ & 3.54 × 10⁻⁷ & 1.28 × 10⁻⁷\\
traps per charge $g/q$ (C$^{-1}$) & 2.21 × 10¹² & 7.96 × 10¹¹\\
initial traps $N_0$ (cm$^{-2}$) & 1.95 × 10¹² & 7.20 × 10¹²\\
$u_1$ & 12.5 & 22.5\\
relative slope error & 3.0 × 10⁻⁶ & 1.5 × 10⁻⁹\\
largest missing flux fraction & 3.9 × 10⁻⁶ & 1.4 × 10⁻⁵\\
\end{tabular}

In both models $\sigma N_0>fg$, so the last row lists $\sigma N_0$. Inserted into \eqref{Vf}, the extracted values return the first readings: 0.900 V and 1.00 V.

The dry slope is 5.00 times the nitrided one, but the yields differ by a factor of 2.78. The two ratios differ by the occupancy $f$ of the nitrided model: part of its smaller slope comes from emptier traps, the rest from a smaller yield.